# Activation volume and its concentration-scale correction

**Student:** I have rate constants of one reaction at two pressures. Why can't I take the slope of $\ln k$ against pressure, multiply by $-RT$ and call it the activation volume?

**Lecturer:** You can if the concentration scale does not move with pressure. If it does, the slope contains the compression of the solvent whenever the order differs from one. We'll derive both statements, with these conventions:

- The reaction runs in a closed, dilute liquid solution at uniform temperature $T$ and pressure $p$.
- The molality $b_i$ is the amount of solute $i$ per mass of solvent. The molarity $c_i$ is its amount per volume at the actual pressure. With the solvent density $\rho$, diluteness gives $c_i=\rho b_i$.
- The isothermal compressibility is $\kappa_T=(\partial\ln\rho/\partial p)_T$, and the thermal expansion coefficient is $\alpha=-(\partial\ln\rho/\partial T)_p$.
- The rate constant is $k_b$ when the rate law is written in molalities and $k_c$ when it is written in molarities. The overall order is $m$.
- Logarithms are taken of numerical values in fixed units.

## Problem 1: From rate constant to volume

An elementary step consumes $m$ solute molecules. Show from transition-state theory that the pressure dependence of $k_b$ gives a difference of partial molar volumes.

**Solution**

**Lecturer:** In an ideal dilute solution each solute has the chemical potential

$$\mu_i=\mu_i^\circ+RT\ln\frac{b_i}{b^\circ},$$

with a fixed standard molality $b^\circ$. Transition-state theory then gives

$$k_b=\gamma\,\frac{k_BT}{h}\,(b^\circ)^{1-m}\,e^{-\Delta G^\ddagger/RT},\qquad \Delta G^\ddagger=\mu_\ddagger^\circ-\sum_i\mu_i^\circ .$$

The sum runs over the $m$ reactant molecules. The transition state enters with its reaction coordinate removed. The transmission coefficient $\gamma$ is taken as independent of $T$ and $p$.

**Student:** Where does a volume come in? I see energies.

**Lecturer:** Through $(\partial\mu_i/\partial p)_T=\bar V_i$ at fixed composition, where $\bar V_i$ is the partial molar volume. Compression changes neither the amount of solute nor the mass of solvent, so $b_i$ stays fixed. The logarithm in $\mu_i$ therefore has no pressure derivative, and $(\partial\mu_i^\circ/\partial p)_T=\bar V_i$. The same derivative of $\mu_\ddagger^\circ$ defines $\bar V_\ddagger$. Hence

$$\left(\frac{\partial\Delta G^\ddagger}{\partial p}\right)_T=\bar V_\ddagger-\sum_i\bar V_i\equiv\Delta V^\ddagger .$$

In $\ln k_b$, the term $-\Delta G^\ddagger/RT$ is the one that depends on pressure, so

$$\boxed{\Delta V^\ddagger=-RT\left(\frac{\partial\ln k_b}{\partial p}\right)_T}$$

**Student:** And if $\gamma$ does depend on pressure?

**Lecturer:** Then the right-hand side equals $\Delta V^\ddagger-RT(\partial\ln\gamma/\partial p)_T$. That is why the constancy of $\gamma$ stands among the premises.

**Student:** So a positive $\Delta V^\ddagger$ means that pressure slows the reaction?

**Lecturer:** Yes, on this scale. The boxed equation gives $\ln k_b$ the slope $-\Delta V^\ddagger/RT$, which is negative when the transition state takes up more volume than the reactants.

## Problem 2: Changing to molarities

The same rate is now written in molarities at the actual pressure. Relate $k_c$ to $k_b$ and correct the formula for $\Delta V^\ddagger$.

**Solution**

**Student:** A rate constant describes the reaction. Why should it care how I count molecules?

**Lecturer:** Write down the two rate laws for a reactant A:

$$-\frac{db_A}{dt}=k_b\prod_i b_i^{\nu_i},\qquad -\frac{dc_A}{dt}=k_c\prod_i c_i^{\nu_i},\qquad \sum_i\nu_i=m .$$

During a run at fixed $T$ and $p$ the density is constant, so $dc_A/dt=\rho\,db_A/dt$. Insert $b_i=c_i/\rho$ in the first law:

$$-\frac{dc_A}{dt}=\rho\,k_b\,\rho^{-m}\prod_i c_i^{\nu_i}.$$

Comparison with the second law gives

$$k_c=k_b\,\rho^{1-m}.$$

**Student:** So the left side of the rate law supplies one factor of $\rho$, and the right side takes away $m$ of them.

**Lecturer:** Right, and that is the origin of $m-1$. Take logarithms and differentiate at constant temperature:

$$\left(\frac{\partial\ln k_c}{\partial p}\right)_T=\left(\frac{\partial\ln k_b}{\partial p}\right)_T-(m-1)\kappa_T .$$

Solve for the derivative of $\ln k_b$ and use Problem 1:

$$\boxed{\Delta V^\ddagger=-RT\left[\left(\frac{\partial\ln k_c}{\partial p}\right)_T+(m-1)\kappa_T\right]}$$

**Student:** I would have guessed the opposite sign. Compression brings molecules closer together, so a second-order reaction should speed up, and I'd subtract that speed-up.

**Lecturer:** The crowding is already in the factors $c_i$ of the rate law. Suppose $k_b$ does not depend on pressure and $m=2$. Then $k_c=k_b/\rho$ falls as the solvent is compressed, although $\Delta V^\ddagger=0$. The term $+\kappa_T$ cancels this fall.

**Student:** And for first order?

**Lecturer:** Then $m-1=0$ and $k_c=k_b$. The two scales give the same rate constant at every pressure.

## Problem 3: A case where the correction decides the sign

A model reaction of second order runs at 298 K in a solvent with an assumed compressibility of 0.45 GPa⁻¹, constant over the pressure range. When the pressure rises by 200 MPa, $k_c$ changes by an assumed factor of 0.96. Its logarithm is taken as linear in pressure. Find $\Delta V^\ddagger$ with and without the correction.

**Solution**

**Student:** The rate constant falls, so the activation volume is positive. My slope is −0.204 GPa⁻¹, and multiplying by $-RT$ gives 0.506 cm³/mol.

**Lecturer:** That is the uncorrected number. For $m=2$ the correction adds $\kappa_T$ to the slope:

$$\Delta V^\ddagger=-RT\left[\frac{\ln(k_{c,2}/k_{c,1})}{p_2-p_1}+\kappa_T\right].$$

The result is −0.609 cm³/mol. The two numbers differ by $RT\kappa_T$, which is 1.11 cm³/mol here.

**Student:** The sign has changed! Can I see that without the formula?

**Lecturer:** Convert the readings first. Since $k_b=k_c\,\rho$ for $m=2$, the factor for $k_b$ is the factor for $k_c$ times $\rho_2/\rho_1=e^{\kappa_T(p_2-p_1)}$. This product is 1.05. On the molality scale the reaction becomes faster under pressure, so $\Delta V^\ddagger$ is negative.

**Student:** But I prepare my solutions in a volumetric flask at the lower pressure. I put those molarities into the rate law at every pressure. Do I still correct?

**Lecturer:** No. Your label is $c_i^0=\rho_1b_i$, with the density $\rho_1$ at the filling pressure and at the temperature of the run. It is a fixed multiple of the molality. The algebra of Problem 2 gives $k_0=k_b\,\rho_1^{1-m}$ for the rate constant on that scale, and $\rho_1$ does not change during the pressure series. Therefore

$$\left(\frac{\partial\ln k_0}{\partial p}\right)_T=\left(\frac{\partial\ln k_b}{\partial p}\right)_T .$$

The correction belongs to molarities at the actual pressure. Applying it to $k_0$ would introduce an error of $-(m-1)RT\kappa_T$ in the volume.

## Problem 4: What two readings determine

Suppose that $\Delta V^\ddagger$ itself depends on pressure. Which volume follows from readings of $k_b$ at $p_1$ and $p_2$?

**Solution**

**Student:** With two points I get a chord, and your formula asks for a tangent.

**Lecturer:** Integrate the result of Problem 1 from $p_1$ to $p_2$ at constant temperature:

$$-RT\,\frac{\ln k_b(p_2)-\ln k_b(p_1)}{p_2-p_1}=\frac{1}{p_2-p_1}\int_{p_1}^{p_2}\Delta V^\ddagger\,dp .$$

The chord gives the average of $\Delta V^\ddagger$ over the pressure interval.

**Student:** Is that average the value at any pressure I can name?

**Lecturer:** It is if the volume is linear in pressure. Put $\Delta V^\ddagger=V_0-Bp$, with $V_0$ and $B$ independent of pressure. The average is

$$V_0-B\,\frac{p_1+p_2}{2},$$

which is the activation volume at the middle of the interval. If $B=0$, it is the activation volume at every pressure in the interval.

**Student:** Does the compressibility need the same care when I start from $k_c$?

**Lecturer:** Yes. The chord then requires the average of $\kappa_T$ over the interval, which is $\ln(\rho_2/\rho_1)/(p_2-p_1)$. In Problem 3 this average equals the assumed constant.

## Problem 5: Activation enthalpy under pressure

Find how the activation enthalpy changes with pressure at constant temperature.

**Solution**

**Student:** Enthalpy contains $pV$. Shouldn't the answer be $\Delta V^\ddagger$?

**Lecturer:** Let's see whether anything else appears. The activation entropy is $\Delta S^\ddagger=-(\partial\Delta G^\ddagger/\partial T)_p$, so

$$\Delta H^\ddagger=\Delta G^\ddagger+T\Delta S^\ddagger=\Delta G^\ddagger-T\left(\frac{\partial\Delta G^\ddagger}{\partial T}\right)_p .$$

Differentiate with respect to pressure at fixed $T$. The first term gives $\Delta V^\ddagger$. In the second, exchange the order of the derivatives, which is allowed for a twice continuously differentiable $\Delta G^\ddagger$:

$$\boxed{\left(\frac{\partial\Delta H^\ddagger}{\partial p}\right)_T=\Delta V^\ddagger-T\left(\frac{\partial\Delta V^\ddagger}{\partial T}\right)_p}$$

**Student:** So my guess holds if $\Delta V^\ddagger$ does not change with temperature. What did I miss in $pV$?

**Lecturer:** The internal energy part also changes with pressure. With $\Delta U^\ddagger=\Delta H^\ddagger-p\Delta V^\ddagger$, the boxed result gives

$$\left(\frac{\partial\Delta U^\ddagger}{\partial p}\right)_T=-T\left(\frac{\partial\Delta V^\ddagger}{\partial T}\right)_p-p\left(\frac{\partial\Delta V^\ddagger}{\partial p}\right)_T .$$

**Student:** How do I get $\Delta H^\ddagger$ from rate constants in the first place?

**Lecturer:** Differentiate $\ln k_b$ from Problem 1 with respect to temperature at constant pressure. The prefactor contributes $1/T$, and the exponent contributes $\Delta H^\ddagger/RT^2$. Thus

$$\Delta H^\ddagger=RT^2\left(\frac{\partial\ln k_b}{\partial T}\right)_p-RT .$$

**Student:** And if my table lists $k_c$?

**Lecturer:** Use $\ln k_b=\ln k_c+(m-1)\ln\rho$. The density now contributes its thermal expansion:

$$\Delta H^\ddagger=RT^2\left[\left(\frac{\partial\ln k_c}{\partial T}\right)_p-(m-1)\alpha\right]-RT .$$

With this form, the volume and the enthalpy in the boxed relation refer to the same molality scale.

## Problem 6: Is water exchange first or second order?

In a hexaaqua ion $\mathrm{M(H_2O)_6^{2+}}$, coordinated water is replaced by water from the solvent. Let $k$ be the probability per time that a given coordinated molecule is replaced. Does the activation volume depend on whether the solvent is written into the rate law?

**Solution**

**Lecturer:** Six equivalent molecules can exchange, so the exchange rate per volume is

$$r=6\,k\,c_M ,$$

where $c_M$ is the molarity of the complex. This law has $m=1$, and no compressibility term enters:

$$\Delta V^\ddagger=-RT\left(\frac{\partial\ln k}{\partial p}\right)_T .$$

The factor 6 adds a constant to $\ln(6k)$ and has no pressure derivative.

**Student:** I object. A water molecule comes in from the solvent, so there are two reactants. I'd write $r=6\,k_2\,c_M\,c_w$, and that has $m=2$.

**Lecturer:** You may. In dilute solution $c_w=\rho/M_w$, where $M_w$ is the molar mass of water. Your constant is therefore

$$k_2=\frac{k}{c_w}=\frac{kM_w}{\rho},\qquad \left(\frac{\partial\ln k_2}{\partial p}\right)_T=\left(\frac{\partial\ln k}{\partial p}\right)_T-\kappa_T .$$

Now apply the result of Problem 2 with $m=2$:

$$-RT\left[\left(\frac{\partial\ln k_2}{\partial p}\right)_T+\kappa_T\right]=-RT\left(\frac{\partial\ln k}{\partial p}\right)_T .$$

Both rate laws give the same activation volume, provided that each is treated with its own order.

**Student:** Then which volumes are being subtracted? The incoming water has a volume too.

**Lecturer:** Let the transition state contain the complex and $n$ further water molecules. In the dilute limit the solvent has the chemical potential $\mu_w^*$ of pure water, so

$$\Delta G^\ddagger=\mu_\ddagger^\circ-\mu_M^\circ-n\mu_w^* .$$

Its pressure derivative is

$$\Delta V^\ddagger=\bar V_\ddagger-\bar V_M-nV_w^* ,$$

with the molar volume $V_w^*$ of pure water. The volume of any incoming water has been subtracted, whichever rate law you write.

## Problem 7: Water exchange on the nickel and manganese ions

Apply the results to models of water exchange on $\mathrm{Ni(H_2O)_6^{2+}}$ and $\mathrm{Mn(H_2O)_6^{2+}}$ at 298 K. The pressure rises by 200 MPa, and the readings of $k$ are assumed:

| Model ion | $k$ at $p_1$ (s⁻¹) | $k$ at $p_2$ (s⁻¹) |
|---|---|---|
| $\mathrm{Ni(H_2O)_6^{2+}}$ | 3.0 × 10⁴ | 1.7 × 10⁴ |
| $\mathrm{Mn(H_2O)_6^{2+}}$ | 2.0 × 10⁷ | 3.1 × 10⁷ |

In both models $\Delta V^\ddagger$ is independent of pressure. Its temperature derivative $w=(\partial\Delta V^\ddagger/\partial T)_p$ is assumed to be 0.01 cm³/(mol K) for the nickel model and −0.03 cm³/(mol K) for the manganese model. The solvent keeps the assumed compressibility of Problem 3. Find the activation volumes and the changes of the activation enthalpies.

**Solution**

**Lecturer:** Which order goes with these units?

**Student:** The readings are in s⁻¹, so they belong to the first-order law and I leave out $\kappa_T$:

$$\Delta V^\ddagger=-RT\,\frac{\ln(k_2^{\,\prime}/k_1^{\,\prime})}{p_2-p_1},$$

where the primes mark the readings at $p_2$ and $p_1$. I get 7.04 cm³/mol for the nickel model and −5.43 cm³/mol for the manganese model.

**Lecturer:** Now test your second-order version. Divide each reading by $c_w$ at its own pressure, then compare the result with and without the correction.

**Student:** The density ratio $e^{\kappa_T(p_2-p_1)}$ lowers both ratios of rate constants. That gives:

| Model ion | From $k/c_w$, uncorrected (cm³/mol) | From $k/c_w$, corrected with $m=2$ (cm³/mol) |
|---|---|---|
| $\mathrm{Ni(H_2O)_6^{2+}}$ | 8.15 | 7.04 |
| $\mathrm{Mn(H_2O)_6^{2+}}$ | −4.31 | −5.43 |

The corrected column repeats my first-order volumes. Without the correction, both volumes are too high by the same $RT\kappa_T$.

**Lecturer:** Next, the enthalpy. Since $\Delta V^\ddagger$ and $w$ do not depend on pressure in these models, the result of Problem 5 integrates to

$$\Delta H^\ddagger(p_2)-\Delta H^\ddagger(p_1)=\left(\Delta V^\ddagger-Tw\right)(p_2-p_1).$$

**Student:** For the nickel model the change is 0.811 kJ/mol. For the manganese model it is 0.702 kJ/mol. But that one is positive, and its activation volume is negative. Pressure makes the exchange faster while raising the activation enthalpy?

**Lecturer:** Yes, in this model. The rate follows $\Delta G^\ddagger$, which changes by $\Delta V^\ddagger(p_2-p_1)$, or −1.09 kJ/mol. The term $T\Delta S^\ddagger$ rises by 1.79 kJ/mol, which is more than the rise in $\Delta H^\ddagger$. Their difference lowers $\Delta G^\ddagger$.

**Student:** Can I at least conclude that water leaves first in the nickel model and enters first in the manganese model?

**Lecturer:** The derivation gives you the sign of $\bar V_\ddagger-\bar V_M-nV_w^*$. It is positive for the nickel model and negative for the manganese model. To assign a sequence of bond breaking and bond making, you would need a further premise that links each sequence to a volume. The activation volumes themselves follow from the assumed readings, the first-order law and the premises of Problem 1.